# How a Gibbs-energy error moves the Si/SiO₂ boundary

A predominance diagram assigns each oxygen pressure to the condensed phase that is stable there. The boundary between two phases is calculated from a reaction Gibbs energy, so an error in that energy displaces the boundary. The baseline here is Si/SiO₂ at 1300 K with an error of 2 kJ per mole of Si.

## The result and its conventions

Let $x<y$ and let $n=y-x$. Per mole of metal atoms, the reaction is

$$\mathrm{MO}_x+\frac{n}{2}\,\mathrm{O_2}\rightarrow \mathrm{MO}_y .$$

Both condensed phases have fixed composition and unit activity, and oxygen is an ideal gas. Write $p$ for the oxygen pressure divided by the standard pressure of 1 bar. The reaction Gibbs energy at pressure $p$ is

$$\Delta G=\Delta G^\circ-\frac{n}{2}RT\ln p .$$

It falls as $p$ rises, so MO$_y$ is stable above the boundary and MO$_x$ below it. Setting $\Delta G=0$ gives the boundary:

$$\log_{10}p_b=\frac{2\,\Delta G^\circ}{n\,RT\ln 10}.$$

Define the error $e$ as the value of $\Delta G^\circ$ used minus its true value, and $\delta$ as the calculated $\log_{10}p_b$ minus the true one. Because the boundary is linear in $\Delta G^\circ$ at fixed $T$,

$$\boxed{\delta=\frac{2e}{n\,RT\ln 10}}$$

The value of $\Delta G^\circ$ itself has dropped out.

**Baseline.** For Si/SiO₂, $x=0$, $y=2$ and $n=2$. The shift is $\delta=$ 0.0804 decades, which multiplies the calculated boundary pressure by 1.20.

To see the cancellation in numbers, take an assumed true $\Delta G^\circ$ of −680 kJ per mole of Si. In this model the true boundary lies at $\log_{10}p_b=$ -27.322 and the calculated one at -27.242. Their difference is the baseline shift.

## Question

Starting each time from the baseline, make one of these changes:

- **A.** The error has the opposite sign.
- **B.** The temperature is lowered to 1000 K.
- **C.** The pair of phases is replaced by two closely spaced oxides.
- **D.** The silicon is dissolved in an alloy, at reduced activity.
- **E.** The diagram's axis shows the H₂O/H₂ ratio instead of the oxygen pressure.

Does the boundary error grow, shrink, change sign or stay the same? Predict first, then calculate.

## A. Opposite sign of the error

**Reasoning.** A positive $e$ makes oxidation look less favourable than it is, so the calculated boundary lies too high. A negative $e$ makes oxidation look too favourable and puts the boundary too low. On the logarithmic axis the two displacements have equal size.

**Calculation.** The shift becomes −0.0804 decades. On the linear pressure scale the two cases are unequal: the positive error raises the boundary pressure by 20.3 %, while the negative one lowers it by 16.9 %.

The sign decides which phase is misassigned. With positive $e$, a gas whose oxygen pressure lies between the true and calculated boundaries is placed in the Si field although SiO₂ is stable. With negative $e$, a gas in the corresponding gap is placed in the SiO₂ field although Si is stable.

## B. Lower temperature

**Reasoning.** The error is an energy, and the boundary converts it to a logarithm of pressure by dividing by $RT$. If $e$ stays fixed, cooling makes the divisor smaller and the shift larger.

**Calculation.** With $e$ unchanged,

$$\delta(T_2)=\delta(T_1)\,\frac{T_1}{T_2}.$$

At 1000 K the shift is 0.104 decades, or 1.30 times the baseline.

This prediction depends on the origin of the error. A temperature-independent error $h$ in the reaction enthalpy gives $e=h$, which is the case just calculated. A temperature-independent error $s$ in the reaction entropy gives $e=-Ts$, and then

$$\delta=-\frac{2s}{n\,R\ln 10}.$$

The temperature has cancelled. An entropy error that reproduces the baseline has $s=$ −1.54 J/(mol K). At 1000 K it gives $e=$ 1.54 kJ/mol and a shift of 0.0804 decades, the same as at 1300 K.

## C. Closely spaced oxides

**Reasoning.** When the two compositions are close, little oxygen is exchanged per metal atom. A given change in $\log_{10}p$ then changes the reaction Gibbs energy by little, so a large change in pressure is needed to compensate the same error. The shift must grow.

**Calculation.** Take a model pair with an assumed $x=$ 1.75 and $y=2$, so that $n=$ 0.250. Keep the temperature and the error per mole of metal atoms at their baseline values. The shift becomes 0.643 decades, 8 times the baseline, and the boundary pressure is wrong by a factor of 4.39.

The amplification belongs to an error fixed *per metal atom*. If the error is instead quoted per mole of O₂, call it $e_\mathrm{O}$. One mole of metal atoms takes up $n/2$ moles of O₂, so $e=n\,e_\mathrm{O}/2$ and

$$\delta=\frac{e_\mathrm{O}}{RT\ln 10}.$$

The spacing has disappeared. For the model pair, 2 kJ per mole of O₂ gives 0.0804 decades, equal to the baseline. The basis of a quoted uncertainty must therefore be settled before the formula is applied.

## D. Silicon at reduced activity

**Reasoning.** Less active silicon is harder to oxidise, so the boundary itself moves to higher oxygen pressure. Its true and calculated positions move together, provided that the activity is known without error. The shift between them should stay the same.

**Calculation.** Let $a$ be the silicon activity relative to pure solid Si, with SiO₂ still at unit activity. Equilibrium for Si + O₂ → SiO₂ requires

$$\Delta G^\circ+RT\ln\frac{1}{a\,p_b}=0,$$

so that

$$\log_{10}p_b=\frac{\Delta G^\circ}{RT\ln 10}-\log_{10}a .$$

For an assumed activity of 0.1, the boundary rises by 1 decades. The second term does not contain $\Delta G^\circ$, so the error remains 0.0804 decades. Moving a boundary and changing its uncertainty are separate effects.

## E. H₂O/H₂ ratio on the axis

**Reasoning.** One O₂ molecule corresponds to two H₂O molecules formed from two H₂. The oxygen pressure therefore varies as the square of the H₂O/H₂ ratio, and an error on the logarithmic ratio axis should be half as large.

**Calculation.** Let $r=p_{\mathrm{H_2O}}/p_{\mathrm{H_2}}$, with both gases ideal. For H₂ + ½ O₂ → H₂O with equilibrium constant $K_w$,

$$\log_{10}r=\log_{10}K_w+\frac12\log_{10}p .$$

If $K_w$ is free of error, the boundary ratio shifts by

$$\delta_r=\frac{\delta}{2}=\frac{e}{n\,RT\ln 10}.$$

For Si/SiO₂ this is 0.0402 decades, so the calculated ratio is multiplied by 1.10. The thermochemical error is unchanged; the axis expresses it in a different variable.

## Summary of the responses

| Change from the baseline | Shift of the boundary (decades) | Relative to baseline |
|---|---:|---:|
| None | 0.0804 | 1 |
| A. Sign of $e$ reversed | −0.0804 | −1 |
| B. 1000 K, enthalpy error | 0.104 | 1.30 |
| B. 1000 K, entropy error | 0.0804 | 1 |
| C. Close oxides, $e$ fixed per metal atom | 0.643 | 8 |
| C. Close oxides, error fixed per O₂ | 0.0804 | 1 |
| D. Reduced Si activity | 0.0804 | 1 |
| E. Axis in $\log_{10}r$ | 0.0402 | 0.500 |

Predictions B, C and E turn on three questions, respectively: how the error energy depends on temperature, how much oxygen is exchanged on the basis to which the error refers, and which gas variable is plotted.